**Capture number of two neighbouring islands in a screened medium**

The program tests σ = 2π/[K0(R/z) + K0(d/z)] for two identical absorbing islands of radius R at centre distance d, where z is the screening length and σ is the edge current into one island divided by D times the far adatom density. It solves the two-disc problem by a multipole fit and, for the silver example, also by finite differences in bipolar coordinates, and asserts that the two capture numbers agree within 0.1%. Further assertions cover the single-island limit, the close-pair limit with effective radius √(Rd), the dipole term, the leading correction at R/z = 0.01, and the area balance behind the capture zone. For rough Ag(100) parameters the formula gives σ = 1.98 in the pair against 2.61 for a single island, and the numerical solution gives 1.956. A simulation with explicit islands instead of a uniform medium, placed at random but at least 6 nm apart, gives capture numbers about 16% higher. This excess comes mainly from the chosen minimum distance and changes strongly with it. The pair-to-single ratio is 0.764 ± 0.016, close to the formula's 0.760. The program asserts only that this ratio lies below 1 by more than three standard errors; its agreement with the formula is a printed result. The output also sizes square island shape and the relaxation time. Its figure for nucleation treats the loss as a uniform factor 1 + 2n̄/N, with n̄ the far adatom density; because the true loss goes as the square of the local adatom density, this underestimates the rise in σ.

## Verification by program

```python
"""Capture number of two identical absorbing islands in a screened medium.

Result under test:  sigma = 2 pi / [K0(R/z) + K0(d/z)]   for R << d and R << z
R: island radius, d: centre distance, z: screening length,
sigma: edge current into one island / (D * nbar), D: diffusion coefficient,
nbar: adatom density far away.  u = 1 - n/nbar obeys  laplacian u = u/z^2,
u = 1 on both island edges, u -> 0 far away.
In the functions below x = R/z and delta = d/z.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import trapezoid
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve
from scipy.special import iv, kv

PI = np.pi


def sigma_single(x):
    return 2 * PI / kv(0, x)


def sigma_pair(x, delta):
    return 2 * PI / (kv(0, x) + kv(0, delta))


def correction_terms(x, delta):
    """Leading relative corrections: edge-only counting, size, dipole."""
    s = kv(0, x) + kv(0, delta)
    return (-x**2 * s / 2,
            -x**2 * (kv(0, x) + 2 * kv(0, delta)) / (4 * s),
            x**2 * kv(1, delta)**2 / s)


def sigma_multipole(x, delta, order=14):
    """Boundary-value problem by edge fitting; current by differencing."""
    theta = (np.arange(64) + 0.5) * PI / 64
    m = np.arange(order + 1)

    def basis(r):
        px, py = r * np.cos(theta), r * np.sin(theta)
        r2 = np.hypot(delta - px, py)
        theta2 = np.arctan2(py, delta - px)
        own = kv(m, r)[None, :] * np.cos(np.outer(theta, m))
        other = kv(m[None, :], r2[:, None]) * np.cos(np.outer(theta2, m))
        return (own + other) / kv(m, x)[None, :]

    coef = np.linalg.lstsq(basis(x), np.ones(len(theta)), rcond=None)[0]

    def mean_u(r):
        return (basis(r) @ coef).mean()

    h = 1e-4
    return -PI * (mean_u(x * (1 + h)) - mean_u(x * (1 - h))) / h


def sigma_bipolar(x, delta, n_xi, n_eta):
    """Finite differences in bipolar coordinates on a quarter of the plane.

    Returns the edge current and the integral of u over one half plane
    outside the island, both in scaled units."""
    a = np.sqrt(delta**2 / 4 - x**2)
    xi0 = np.arccosh(delta / (2 * x))
    dxi, deta = xi0 / n_xi, PI / n_eta
    xi = np.arange(n_xi) * dxi
    eta = np.arange(n_eta + 1) * deta
    denominator = np.cosh(xi)[:, None] - np.cos(eta)[None, :]
    denominator[0, 0] = 1e-6          # the point at infinity, where u = 0
    scale2 = (a / denominator)**2

    def second_difference(n, step):
        mat = sparse.diags([np.ones(n - 1), -2 * np.ones(n), np.ones(n - 1)],
                           [-1, 0, 1]).tolil()
        mat[0, 1] = 2.0               # mirror line
        return mat, step**2

    mx, sx = second_difference(n_xi, dxi)
    me, se = second_difference(n_eta + 1, deta)
    me[n_eta, n_eta - 1] = 2.0        # mirror line
    operator = (sparse.kron(mx.tocsr() / sx, sparse.identity(n_eta + 1))
                + sparse.kron(sparse.identity(n_xi), me.tocsr() / se)
                - sparse.diags(scale2.ravel()))
    rhs = np.zeros((n_xi, n_eta + 1))
    rhs[-1, :] = -1 / dxi**2          # u = 1 on the island edge
    u = spsolve(operator.tocsc(), rhs.ravel()).reshape(n_xi, n_eta + 1)
    slope = (3 - 4 * u[-1] + u[-2]) / (2 * dxi)
    current = 2 * trapezoid(slope, dx=deta)
    edge_scale2 = (a / (np.cosh(xi0) - np.cos(eta)))**2
    integrand = np.vstack([u * scale2, edge_scale2[None, :]])
    area = 2 * trapezoid(trapezoid(integrand, dx=deta, axis=1), dx=dxi)
    return current, area


def torus_green(px, py):
    """-laplacian G = point source - 1 on the periodic unit square."""
    y = np.abs(py) % 1.0
    g = 0.5 * (y * y - y + 1 / 6)
    c = np.cos(2 * PI * px)
    for n in range(3):
        for s in (y + n, 1 - y + n):
            q = np.exp(-2 * PI * s)
            g = g - np.log(1 - 2 * q * c + q * q) / (4 * PI)
    return g


# ---------------- tests of the theory in scaled lengths ----------------
# single-island limit, including the finite-size factor x K1(x)
x = 0.1
assert abs(sigma_multipole(x, 30.0) * kv(0, x)
           / (2 * PI * x * kv(1, x)) - 1) < 1e-6
# the main formula becomes right as R -> 0, with the derived correction
scaled_errors = []
for x in (0.1, 0.01, 0.001):
    err = sigma_multipole(x, 0.6) / sigma_pair(x, 0.6) - 1
    scaled_errors.append((x, err, sum(correction_terms(x, 0.6))))
assert abs(scaled_errors[0][1]) < 0.03
assert abs(scaled_errors[1][1]) < 1e-3
assert abs(scaled_errors[2][1]) < 1e-5
assert abs(scaled_errors[1][1] / scaled_errors[1][2] - 1) < 0.02
# dipole term: neighbour field g recovered from the numerical current
x, delta = 0.05, 1.0
s = sigma_multipole(x, delta) / (2 * PI * x)
g = (kv(1, x) - s * kv(0, x)) / (s * iv(0, x) + iv(1, x))
dipole_ratio = (g - kv(0, delta)) / (-x**2 * kv(1, delta)**2)
assert abs(dipole_ratio - 1) < 0.03
# close pair acts as one island of radius sqrt(R d)
x, delta = 0.001, 0.02
merged_ratio = 2 * sigma_multipole(x, delta) / sigma_single(np.sqrt(x * delta))
assert abs(merged_ratio - 1) < 1e-3
# periodic Green function: symmetry of the square and its Laplacian
assert abs(torus_green(0.13, 0.31) - torus_green(0.31, 0.13)) < 1e-7
h = 1e-3
lap = (torus_green(0.13 + h, 0.31) + torus_green(0.13 - h, 0.31)
       + torus_green(0.13, 0.31 + h) + torus_green(0.13, 0.31 - h)
       - 4 * torus_green(0.13, 0.31)) / h**2
assert abs(lap - 1) < 1e-3

# ---------------- worked example: rough values, Ag on Ag(100) ----------------
T = 300.0              # K
flux_ml = 0.005        # ML/s
barrier = 0.40         # eV
attempt = 3e12         # 1/s, each of four directions
site = 0.289           # nm
N = 0.004              # islands per nm^2
R, d = 1.0, 6.0        # nm
kT = constants.k * T / constants.e
D = attempt * np.exp(-barrier / kT) * site**2           # nm^2/s
F = flux_ml / site**2                                   # 1/(nm^2 s)
z = brentq(lambda q: N * q**2 * sigma_single(R / q) - 1, 2.0, 100.0)
x, delta = R / z, d / z
s1, s2 = sigma_single(x), sigma_pair(x, delta)
nbar = F * z**2 / D
numeric = sigma_multipole(x, delta)
order_shift = numeric - sigma_multipole(x, delta, order=8)
coarse, _ = sigma_bipolar(x, delta, 60, 120)
fine, area = sigma_bipolar(x, delta, 120, 240)
assert abs(fine / numeric - 1) < 1e-3
assert abs(area / numeric - 1) < 5e-3

# discrete medium: explicit islands, no background loss
rng = np.random.default_rng(7)
n_islands, n_samples = 100, 300
L = np.sqrt(n_islands / N)


def discrete_sigma(first):
    """Capture numbers of the islands listed in first, others at random,
    no two islands closer than d."""
    pos = np.zeros((n_islands, 2))
    count = len(first)
    pos[:count] = first
    while count < n_islands:
        trial = rng.random(2) * L
        gap = pos[:count] - trial
        gap -= L * np.round(gap / L)
        if (gap**2).sum(axis=1).min() >= d**2:
            pos[count] = trial
            count += 1
    dx = (pos[:, None, 0] - pos[None, :, 0]) / L
    dy = (pos[:, None, 1] - pos[None, :, 1]) / L
    np.fill_diagonal(dx, R / L)       # self term: value at the own edge
    strengths = np.linalg.solve(torus_green(dx, dy), np.ones(n_islands))
    return strengths[:len(first)].mean()


mid = L / 2
lone = np.array([discrete_sigma([[mid, mid]]) for _ in range(n_samples)])
duo = np.array([discrete_sigma([[mid - d / 2, mid], [mid + d / 2, mid]])
                for _ in range(n_samples)])
lone_se = lone.std(ddof=1) / np.sqrt(n_samples)
duo_se = duo.std(ddof=1) / np.sqrt(n_samples)
ratio = duo.mean() / lone.mean()
ratio_se = ratio * np.hypot(lone_se / lone.mean(), duo_se / duo.mean())
assert ratio + 3 * ratio_se < 1       # the neighbour does lower the capture

# other neglected effects
z_nuc = z / np.sqrt(1 + 2 * nbar / N)
nuc_shift = sigma_pair(R / z_nuc, d / z_nuc) / s2 - 1
side = np.sqrt(PI) * R
shape_low = sigma_pair(side / 2 / z, delta) / s2 - 1
shape_high = sigma_pair(side / np.sqrt(2) / z, delta) / s2 - 1
coverage = N * PI * R**2
growth_time = coverage / flux_ml
relax_time = z**2 / D
terms = correction_terms(x, delta)

print("Scaled tests, d/z = 0.6: relative error of the formula")
for xx, err, pred in scaled_errors:
    print(f"  R/z = {xx:5.3f}: numerical {err:+.3e}, predicted {pred:+.3e}")
print(f"dipole term, numerical/derived (R/z=0.05, d/z=1): {dipole_ratio:.4f}")
print(f"close pair / one island sqrt(Rd) (0.001, 0.02): {merged_ratio:.6f}")
print("Example inputs (rough, Ag on Ag(100))")
print(f"  T = {T:.0f} K, kT = {kT:.5f} eV, flux = {flux_ml} ML/s")
print(f"  barrier = {barrier:.2f} eV, attempt rate = {attempt:.1e} 1/s")
print(f"  site spacing = {site} nm, N = {N} nm^-2, R = {R} nm, d = {d} nm")
print(f"  flux per area F = {F:.5f} nm^-2 s^-1")
print(f"  D = {D:.3e} nm^2/s = {D * 1e-14:.3e} cm^2/s")
print(f"  mean island spacing N^-1/2 = {N**-0.5:.2f} nm")
print("Example results")
print(f"  screening length z = {z:.3f} nm")
print(f"  R/z = {x:.4f}, d/z = {delta:.4f}, R/d = {R / d:.4f}")
print(f"  K0(R/z) = {kv(0, x):.4f}, K0(d/z) = {kv(0, delta):.4f}")
print(f"  adatom density nbar = {nbar:.3e} nm^-2, nbar/N = {nbar / N:.4f}")
print(f"  sigma single = {s1:.4f}, sigma in pair = {s2:.4f}")
print(f"  ratio pair/single = {s2 / s1:.4f}")
print(f"  capture area single = {s1 * z**2:.1f} nm^2")
print(f"  capture area in pair = {s2 * z**2:.1f} nm^2 per island")
print(f"  atoms captured: single {s1 * D * nbar:.2f}/s, "
      f"in pair {s2 * D * nbar:.2f}/s")
print("Numerical solution of the same boundary-value problem")
print(f"  multipoles: sigma = {numeric:.5f}, "
      f"shift order 8 to 14 = {order_shift:.1e}")
print(f"  bipolar grid: sigma = {fine:.5f}, "
      f"shift on halving the step = {fine - coarse:.1e}")
print(f"  integral of u per island / z^2 = {area:.5f}")
print(f"  formula error: numerical/formula - 1 = {numeric / s2 - 1:+.4f}")
print(f"  predicted parts: edge-only {terms[0]:+.4f}, size {terms[1]:+.4f}, "
      f"dipole {terms[2]:+.4f}")
print(f"  direct hits pi R^2/z^2 = {PI * x**2:.4f}")
print("Scan over distance: d (nm), formula, numerical, pair/single")
for dist in (3.0, 6.0, 12.0, 24.0):
    form = sigma_pair(x, dist / z)
    num = sigma_multipole(x, dist / z)
    assert abs(num / form - 1) < 0.03
    print(f"  {dist:5.1f}  {form:.4f}  {num:.4f}  {form / s1:.4f}")
print(f"Discrete medium: {n_islands} islands, {n_samples} arrangements, "
      f"box {L:.1f} nm")
print(f"  sigma single = {lone.mean():.3f} +- {lone_se:.3f}")
print(f"  sigma in pair = {duo.mean():.3f} +- {duo_se:.3f}")
print(f"  ratio = {ratio:.3f} +- {ratio_se:.3f}, formula {s2 / s1:.3f}")
print("Other neglected effects, relative change of sigma in pair")
print(f"  nucleation as uniform loss (too low): {nuc_shift:+.4f}")
print(f"  square shape, side {side:.3f} nm: between {shape_low:+.4f} "
      f"and {shape_high:+.4f}")
print(f"  coverage = {coverage:.4f} ML, growth time = {growth_time:.2f} s")
print(f"  relaxation time z^2/D = {relax_time:.2e} s, "
      f"ratio = {relax_time / growth_time:.1e}")
print("done: every assertion held")
```

Printed output:

```
Scaled tests, d/z = 0.6: relative error of the formula
  R/z = 0.100: numerical -1.376e-02, predicted -1.383e-02
  R/z = 0.010: numerical -2.726e-04, predicted -2.726e-04
  R/z = 0.001: numerical -3.955e-06, predicted -3.958e-06
dipole term, numerical/derived (R/z=0.05, d/z=1): 1.0046
close pair / one island sqrt(Rd) (0.001, 0.02): 1.000180
Example inputs (rough, Ag on Ag(100))
  T = 300 K, kT = 0.02585 eV, flux = 0.005 ML/s
  barrier = 0.40 eV, attempt rate = 3.0e+12 1/s
  site spacing = 0.289 nm, N = 0.004 nm^-2, R = 1.0 nm, d = 6.0 nm
  flux per area F = 0.05987 nm^-2 s^-1
  D = 4.778e+04 nm^2/s = 4.778e-10 cm^2/s
  mean island spacing N^-1/2 = 15.81 nm
Example results
  screening length z = 9.783 nm
  R/z = 0.1022, d/z = 0.6133, R/d = 0.1667
  K0(R/z) = 2.4055, K0(d/z) = 0.7605
  adatom density nbar = 1.199e-04 nm^-2, nbar/N = 0.0300
  sigma single = 2.6120, sigma in pair = 1.9846
  ratio pair/single = 0.7598
  capture area single = 250.0 nm^2
  capture area in pair = 190.0 nm^2 per island
  atoms captured: single 14.97/s, in pair 11.37/s
Numerical solution of the same boundary-value problem
  multipoles: sigma = 1.95600, shift order 8 to 14 = 0.0e+00
  bipolar grid: sigma = 1.95596, shift on halving the step = 1.2e-04
  integral of u per island / z^2 = 1.95594
  formula error: numerical/formula - 1 = -0.0144
  predicted parts: edge-only -0.0165, size -0.0032, dipole +0.0053
  direct hits pi R^2/z^2 = 0.0328
Scan over distance: d (nm), formula, numerical, pair/single
    3.0  1.6720  1.6735  0.6401
    6.0  1.9846  1.9560  0.7598
   12.0  2.3162  2.2783  0.8868
   24.0  2.5424  2.5029  0.9733
Discrete medium: 100 islands, 300 arrangements, box 158.1 nm
  sigma single = 3.025 +- 0.046
  sigma in pair = 2.312 +- 0.032
  ratio = 0.764 +- 0.016, formula 0.760
Other neglected effects, relative change of sigma in pair
  nucleation as uniform loss (too low): +0.0164
  square shape, side 1.772 nm: between -0.0363 and +0.0753
  coverage = 0.0126 ML, growth time = 2.51 s
  relaxation time z^2/D = 2.00e-03 s, ratio = 8.0e-04
done: every assertion held
```
